# Pinch-off voltage and slope factor of a uniformly doped bulk transistor: test program

```python
"""Pinch-off voltage of a uniformly doped bulk n-channel MOS transistor.

Result under test (voltages referred to the bulk, x = V_G - V_FB > 0):
    V_P = x - Psi0 - g*(sqrt(x + g^2/4) - g/2),   dV_P/dV_G = 1/n,
    n = 1 + g/(2*sqrt(Psi0 + V_P)).
g: body factor sqrt(2 q eps_s N_A)/C_ox (V^0.5); Psi0: pinned surface
potential at zero channel voltage; V_P: channel voltage where the charge law
-Q_i/C_ox = x - Psi - g*sqrt(Psi) vanishes; n: minus the slope of that law
against Psi at fixed gate voltage. UT = kT/q. Charges over C_ox are in volts.
The references are numerical roots and the 1D Poisson-Boltzmann equation.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import ai_zeros

q, kB, hbar, m0 = sc.e, sc.k, sc.hbar, sc.m_e

# Rough, round inputs in the regime of 0.25 um generation bulk silicon CMOS
T = 300.0
NA = 3e23             # acceptors, m^-3
ni = 1e16             # intrinsic density at 300 K, m^-3
tox = 5e-9            # oxide thickness, m
VFB = -1.0            # flat-band voltage, V
VG = 1.5              # gate voltage, V
pin = 3.0             # Psi0 = 2 phi_F + pin * UT
kr_si, kr_ox = 11.7, 3.9
eps_s, eps_ox = kr_si * sc.epsilon_0, kr_ox * sc.epsilon_0

UT = kB * T / q
Cox = eps_ox / tox
g = np.sqrt(2 * q * eps_s * NA) / Cox
two_phi = 2 * UT * np.log(NA / ni)
Psi0 = two_phi + pin * UT


def pinch_potential(x, body=g):
    return (np.sqrt(x + body**2 / 4) - body / 2)**2


def pinch_voltage(vg):
    x = vg - VFB
    return x - Psi0 - g * (np.sqrt(x + g**2 / 4) - g / 2)


def slope_factor(vg):
    return 1 + g / (2 * np.sqrt(Psi0 + pinch_voltage(vg)))


def charge_law(x, psi, body=g):
    return x - psi - body * np.sqrt(psi)


VT0 = VFB + Psi0 + g * np.sqrt(Psi0)
VP, n = pinch_voltage(VG), slope_factor(VG)
PsiP = Psi0 + VP
assert abs(pinch_voltage(VT0)) < 1e-12

# Closed form and reciprocal slope against numerical roots of the charge law
h = 1e-4
worst_root = worst_slope = 0.0
for body in (0.1, g, 1.2):
    for x in (0.5, 1.2, 2.5, 4.0):
        def root(xx):
            return brentq(lambda p: charge_law(xx, p, body), 1e-12, xx,
                          xtol=1e-14)
        p = root(x)
        worst_root = max(worst_root, abs(p - pinch_potential(x, body)))
        root_slope = (root(x + h) - root(x - h)) / (2 * h)
        charge_slope = -(charge_law(x, p + h, body)
                         - charge_law(x, p - h, body)) / (2 * h)
        worst_slope = max(worst_slope, abs(root_slope * charge_slope - 1))
        assert abs(charge_slope - 1 - body / (2 * np.sqrt(p))) < 1e-6
assert worst_root < 1e-11
assert worst_slope < 1e-6      # finite-difference error
dVP = (pinch_voltage(VG + h) - pinch_voltage(VG - h)) / (2 * h)
assert abs(dVP * n - 1) < 1e-7

# Depletion capacitance, from the width of the depleted layer
width = np.sqrt(2 * eps_s * PsiP / (q * NA))
Cdep = eps_s / width
assert abs(1 + Cdep / Cox - n) < 1e-12

# Convexity bounds above threshold
n_T = slope_factor(VT0)
for v in np.linspace(VT0 + 0.05, 3.0, 12):
    assert (v - VT0) / n_T < pinch_voltage(v) < (v - VT0) / slope_factor(v)


# Poisson-Boltzmann reference: first integral, then electron quadrature
def field_term(psi, V):
    return (psi - UT + UT * np.exp(-psi / UT)
            + UT * np.exp((psi - two_phi - V) / UT))


def surface_potential(vg, V):
    x = vg - VFB
    return brentq(lambda p: x - p - g * np.sqrt(field_term(p, V)),
                  1e-3, pinch_potential(x) + 0.05, xtol=1e-14)


nodes, weights = np.polynomial.legendre.leggauss(120)


def electron_charge(vg, V):
    top = surface_potential(vg, V)
    span = min(25 * UT, top - 0.01)
    psi = top - span * (1 - nodes) / 2
    f = np.exp((psi - two_phi - V) / UT) / np.sqrt(field_term(psi, V))
    return g / 2 * span / 2 * np.dot(weights, f)


# Direct integration of Poisson's equation from the bulk to the surface
def integrate_poisson(psi_end, V):
    u0, u_end = (two_phi + V) / UT, psi_end / UT

    def rhs(z, y):
        e = np.exp(min(y[0] - u0, 50.0))
        return [y[1], 1 - np.exp(-y[0]) + e, e]

    def arrive(z, y):
        return y[0] - u_end
    arrive.terminal = True
    sol = solve_ivp(rhs, (0, 200), [1e-4, 1e-4, 0.0], events=arrive,
                    method="DOP853", rtol=1e-10, atol=1e-13)
    assert len(sol.t_events[0]) == 1
    y = sol.y_events[0][0]
    scale = g * np.sqrt(UT / 2)
    return scale * y[1], scale * y[2]


psi_src = surface_potential(VG, 0.0)
Q_src = electron_charge(VG, 0.0)
total_ode, Q_ode = integrate_poisson(psi_src, 0.0)
assert abs(psi_src + total_ode - (VG - VFB)) < 1e-4
assert abs(Q_ode / Q_src - 1) < 1e-4
bulk_ode, _ = integrate_poisson(PsiP, 5.0)    # electrons removed by large V
bulk_dep = g * np.sqrt(PsiP)
assert abs(bulk_ode / bulk_dep - 1) < 0.01    # neglects the hole tail
assert abs(bulk_ode / (g * np.sqrt(PsiP - UT)) - 1) < 1e-5
Q_sheet = charge_law(VG - VFB, psi_src)
Q_pinned = charge_law(VG - VFB, Psi0)
assert abs(Q_sheet / Q_src - 1) < 0.04        # charge-sheet approximation
assert abs(Q_pinned / Q_src - 1) < 0.12       # surface not strictly pinned
Q_res = electron_charge(VG, VP)
assert 0.01 < Q_res / Q_src < 0.06            # small, but not zero


# Channel voltage that keeps a small electron charge constant
def constant_charge_voltage(vg):
    target = np.log(0.01 * UT)
    vp = pinch_voltage(vg)
    return brentq(lambda V: np.log(electron_charge(vg, V)) - target,
                  vp - 0.1, vp + 0.4, xtol=1e-13)


gates = (0.6, 1.0, 1.5, 2.0)
pb_slopes = []
for v in gates:
    d = (constant_charge_voltage(v + 0.01)
         - constant_charge_voltage(v - 0.01)) / 0.02
    nv, pv = slope_factor(v), Psi0 + pinch_voltage(v)
    assert abs(d * nv - 1) < 0.02
    assert abs(d * nv / (1 - UT / (2 * pv)) - 1) < 0.005
    pb_slopes.append(d)

# Subthreshold swing with the channel at bulk potential
v_sub = 0.1
n_sub, psi_sub = slope_factor(v_sub), Psi0 + pinch_voltage(v_sub)
dlnQ = (np.log(electron_charge(v_sub + 1e-3, 0.0))
        - np.log(electron_charge(v_sub - 1e-3, 0.0))) / 2e-3
swing_pb = np.log(10) / dlnQ
swing_n = n_sub * UT * np.log(10)
swing_corr = swing_n / (1 - UT / (2 * psi_sub))
assert abs(swing_pb / swing_n - 1) < 0.03
assert abs(swing_pb / swing_corr - 1) < 0.01

# Majority-carrier tail
psi_tail = brentq(lambda p: VG - VFB - p - g * np.sqrt(p - UT), UT, 3.0,
                  xtol=1e-14)
tail_shift = psi_tail - PsiP
assert abs(tail_shift / (UT * (1 - 1 / n)) - 1) < 0.02

# Confinement in a hard-wall triangular well; silicon (100) valleys:
# degeneracy, mass normal to surface, in-plane density-of-states mass
ml, mt = 0.916, 0.19
valleys = ((2, ml, mt), (4, mt, np.sqrt(ml * mt)))
airy = -ai_zeros(200)[0]
kT = kB * T
Nc = 12 * ((ml * mt**2)**(1 / 3) * m0 * kT / (2 * np.pi * hbar**2))**1.5


def quantum_ratio(field):
    total = 0.0
    for gv, mz, md in valleys:
        unit = (hbar**2 * (q * field)**2 / (2 * mz * m0))**(1 / 3)
        total += (gv * md * m0 * kT / (np.pi * hbar**2)
                  * np.sum(np.exp(-unit * airy / kT)))
    return total / (Nc * UT / field)


def quantum_shift(vg):
    field = np.sqrt(2 * q * NA * (Psi0 + pinch_voltage(vg)) / eps_s)
    return -UT * np.log(quantum_ratio(field))


# Low-field check: a hard wall removes a quarter thermal wavelength
F_low = 1e6
deficit = sum(gv / 6 * np.sqrt(2 * np.pi * hbar**2 / (mz * m0 * kT)) / 4
              for gv, mz, md in valleys) * F_low / UT
assert abs((1 - quantum_ratio(F_low)) / deficit - 1) < 0.15
q_shift = quantum_shift(VG)
q_slope = (quantum_shift(VG + 0.01) - quantum_shift(VG - 0.01)) / 0.02

# Other neglected effects
Fs = np.sqrt(2 * q * NA * PsiP / eps_s)
N_poly = 1e26
poly_drop = eps_s * Fs**2 / (2 * q * N_poly)
dens_P = NA * np.exp((surface_potential(VG, VP) - two_phi - VP) / UT)
dens_src = NA * np.exp((psi_src - two_phi) / UT)
degen_shift = UT * dens_P / Nc / 2**1.5


def voltage_general(doping, temp):
    ut = kB * temp / q
    gap = 1.12
    n_int = ni * (temp / T)**1.5 * np.exp(-gap / 2 * (1 / ut - 1 / UT))
    phi = ut * np.log(doping / n_int)
    vfb = VFB - (phi - two_phi / 2)
    body = np.sqrt(2 * q * eps_s * doping) / Cox
    return pinch_potential(VG - vfb, body) - 2 * phi - pin * ut


assert abs(voltage_general(NA, T) - VP) < 1e-12
dop_shift = voltage_general(1.1 * NA, T) - VP
hot_shift = voltage_general(NA, 360.0) - VP
lam = np.sqrt(eps_s * width / Cox)
V_bi = 1.0
F_junction = np.sqrt(2 * q * NA * (VP + V_bi) / eps_s)
V_ox = VG - VFB - psi_src
F_ox = V_ox / tox
barrier, m_ox = 3.1, 0.42
B = 4 * np.sqrt(2 * m_ox * m0 * q) * barrier**1.5 / (3 * hbar)
J_tun = (q**2 / (8 * np.pi * sc.h * barrier * m_ox) * F_ox**2
         * np.exp(-B / F_ox * (1 - (1 - V_ox / barrier)**1.5)))

print(f"Inputs: N_A = {NA/1e6:.1e} cm^-3, n_i = {ni/1e6:.1e} cm^-3")
print(f"Inputs: t_ox = {tox*1e9:.1f} nm, T = {T:.0f} K, pin = {pin:.0f} UT")
print(f"Inputs: V_FB = {VFB:.2f} V, V_G = {VG:.2f} V")
print(f"Relative permittivities Si, oxide = {kr_si}, {kr_ox}")
print(f"UT = {UT*1e3:.3f} mV, 2 phi_F = {two_phi:.4f} V")
print(f"C_ox = {Cox*100:.4f} uC/(V cm^2)")
print(f"Body factor = {g:.4f} V^0.5, Psi0 = {Psi0:.4f} V")
print(f"Threshold V_T0 = {VT0:.4f} V, n there = {n_T:.4f}")
print(f"x = V_G - V_FB = {VG-VFB:.4f} V")
print(f"sqrt(Psi_P) = {np.sqrt(PsiP):.4f} V^0.5, Psi_P = {PsiP:.4f} V")
print(f"PINCH-OFF V_P = {VP:.4f} V = {VP*q/sc.value('Hartree energy'):.5f}"
      " Hartree/e")
print(f"Slope factor n = {n:.4f}, 1/n = {1/n:.4f}")
print(f"Finite-difference dV_P/dV_G = {dVP:.4f}")
print(f"Depletion width = {width*1e9:.1f} nm, C_dep/C_ox = {Cdep/Cox:.4f}")
print(f"Bounds on V_P: {(VG-VT0)/n_T:.4f} V and {(VG-VT0)/n:.4f} V")
print(f"Worst root error = {worst_root:.1e} V, slope = {worst_slope:.1e}")
print("V_G (V), V_P (V), n, 1/n, Poisson constant-charge slope:")
for v, d in zip(gates, pb_slopes):
    nv = slope_factor(v)
    print(f"  {v:.1f}  {pinch_voltage(v):.4f}  {nv:.4f}  {1/nv:.4f}  {d:.4f}")
print(f"At V_G = {v_sub:.1f} V: V_P = {pinch_voltage(v_sub):.4f} V,"
      f" n = {n_sub:.4f}")
print(f"Swing n UT ln10 = {swing_n*1e3:.2f} mV/decade")
print(f"Swing corrected = {swing_corr*1e3:.2f} mV/decade")
print(f"Swing Poisson = {swing_pb*1e3:.2f} mV/decade")
print(f"Source Psi_s = {psi_src:.4f} V"
      f" = 2 phi_F + {(psi_src-two_phi)/UT:.2f} UT")
print(f"Source -Q_i/C_ox: Poisson {Q_src:.4f} V, sheet {Q_sheet:.4f} V,"
      f" pinned {Q_pinned:.4f} V")
print(f"Charge left at V_P: {Q_res*1e3:.2f} mV*C_ox,"
      f" {100*Q_res/Q_src:.2f} % of source")
print(f"Hole tail: V_P change = {tail_shift*1e3:+.2f} mV")
print(f"Quantum confinement, hard wall: V_P change = {-q_shift*1e3:+.1f} mV")
print(f"Quantum confinement, hard wall: dV_P/dV_G change = {-q_slope:+.4f}")
print(f"Gate depletion approximation, invalid here ({N_poly/1e6:.0e} cm^-3): V_P change ="
      f" {-poly_drop/n*1e3:+.2f} mV")
print(f"Surface density/N_c: at V_P {dens_P/Nc:.3f},"
      f" at source {dens_src/Nc:.2f}")
print(f"Degeneracy at V_P: potential scale = {degen_shift*1e3:.2f} mV")
print(f"Doping +10 %: V_P change = {dop_shift*1e3:+.1f} mV")
print(f"Heating to 360 K, fixed gap: V_P change = {hot_shift*1e3:+.1f} mV")
print(f"Short-channel decay length, rough estimate = {lam*1e9:.1f} nm")
for L in (0.25e-6, 10e-6):
    print(f"  exp(-L/(2 length)) at L = {L*1e6:.2f} um:"
          f" {np.exp(-L/(2*lam)):.1e}")
print(f"Silicon surface field at pinch-off = {Fs/1e8:.3f} MV/cm")
print(f"Drain junction field at V_P = {F_junction/1e8:.3f} MV/cm"
      f" (built-in {V_bi:.1f} V)")
print(f"Oxide field at source = {F_ox/1e8:.2f} MV/cm")
print(f"Gate tunnelling estimate at source = {J_tun/1e4:.1e} A/cm^2")
print("PASS")
```

Output:

```
Inputs: N_A = 3.0e+17 cm^-3, n_i = 1.0e+10 cm^-3
Inputs: t_ox = 5.0 nm, T = 300 K, pin = 3 UT
Inputs: V_FB = -1.00 V, V_G = 1.50 V
Relative permittivities Si, oxide = 11.7, 3.9
UT = 25.852 mV, 2 phi_F = 0.8902 V
C_ox = 0.6906 uC/(V cm^2)
Body factor = 0.4569 V^0.5, Psi0 = 0.9677 V
Threshold V_T0 = 0.4172 V, n there = 1.2322
x = V_G - V_FB = 2.5000 V
sqrt(Psi_P) = 1.3691 V^0.5, Psi_P = 1.8744 V
PINCH-OFF V_P = 0.9067 V = 0.03332 Hartree/e
Slope factor n = 1.1669, 1/n = 0.8570
Finite-difference dV_P/dV_G = 0.8570
Depletion width = 89.9 nm, C_dep/C_ox = 0.1669
Bounds on V_P: 0.8787 V and 0.9279 V
Worst root error = 2.6e-15 V, slope = 6.7e-08
V_G (V), V_P (V), n, 1/n, Poisson constant-charge slope:
  0.6  0.1493  1.2162  0.8223  0.8109
  1.0  0.4821  1.1897  0.8405  0.8317
  1.5  0.9067  1.1669  0.8570  0.8502
  2.0  1.3384  1.1504  0.8692  0.8637
At V_G = 0.1 V: V_P = -0.2538 V, n = 1.2704
Swing n UT ln10 = 75.62 mV/decade
Swing corrected = 77.02 mV/decade
Swing Poisson = 77.38 mV/decade
Source Psi_s = 1.0419 V = 2 phi_F + 5.87 UT
Source -Q_i/C_ox: Poisson 1.0065 V, sheet 0.9916 V, pinned 1.0828 V
Charge left at V_P: 33.29 mV*C_ox, 3.31 % of source
Hole tail: V_P change = +3.71 mV
Quantum confinement, hard wall: V_P change = -66.0 mV
Quantum confinement, hard wall: dV_P/dV_G change = -0.0120
Gate depletion approximation, invalid here (1e+20 cm^-3): V_P change = -4.82 mV
Surface density/N_c: at V_P 0.085, at source 3.88
Degeneracy at V_P: potential scale = 0.78 mV
Doping +10 %: V_P change = -28.8 mV
Heating to 360 K, fixed gap: V_P change = +20.5 mV
Short-channel decay length, rough estimate = 36.7 nm
  exp(-L/(2 length)) at L = 0.25 um: 3.3e-02
  exp(-L/(2 length)) at L = 10.00 um: 7.3e-60
Silicon surface field at pinch-off = 0.417 MV/cm
Drain junction field at V_P = 0.421 MV/cm (built-in 1.0 V)
Oxide field at source = 2.92 MV/cm
Gate tunnelling estimate at source = 7.7e-16 A/cm^2
PASS
```
